# First passage of drifting Brownian degradation and the inverse Gaussian lifetime

**Q.** You want to treat the wear of a transistor as Brownian motion with a drift. The threshold voltage of a stressed transistor does not move linearly in time. Why should a constant drift describe it?

**A.** It need not be constant in real time. Suppose the mean shift grows as a power \(t^n\) under constant stress. I define a dimensionless clock

\[
s=(t/t_0)^n ,
\]

with \(t_0\) a fixed reference time. The mean shift is then linear in \(s\), and I assume

\[
D(s)=\nu s+\sigma W(s),\qquad D(0)=0 ,
\]

where \(D\) is the degradation, \(\nu>0\) the drift, \(\sigma>0\) the noise strength, and \(W\) standard Brownian motion: continuous paths, independent increments, and \(W(s)-W(u)\) normal with mean zero and variance \(s-u\). The device fails when \(D\) first reaches a fixed level \(a>0\). Call that clock reading \(S\). The clock increases with \(t\), so the order of events is the same in both, and the distribution of \(S\) settles the real lifetime too.

**Q.** Then the answer is immediate. \(D(s)\) is normal, so the failed fraction is the probability that \(D(s)\ge a\).

**A.** That misses paths that reached \(a\) earlier and have since fallen back below it. Such a device has failed by our definition, but it is not above the level now. The normal density

\[
p(x,s)=\frac{1}{\sqrt{2\pi\sigma^2 s}}\exp\!\left[-\frac{(x-\nu s)^2}{2\sigma^2 s}\right]
\]

does, however, contain the information we need. Take a point \(x>a\). A continuous path starting at zero cannot be beyond \(x\) without first touching \(a\). After touching it at clock \(u\), the path continues as a fresh copy of the same process, started from \(a\). If \(F(u)=P(S\le u)\), then

\[
P(D(s)>x)=\int_0^s P\big(D(s-u)>x-a\big)\,dF(u).
\]

Differentiating with respect to \(x\) and changing the sign gives

\[
p(x,s)=\int_0^s p(x-a,s-u)\,dF(u),\qquad x>a .
\]

The derivative may be taken inside because \(p(x-a,v)\) stays bounded for all \(v>0\) when \(x-a\) is kept away from zero. I have not assumed that \(S\) has a density.

**Q.** The unknown is now inside an integral. How do you get it out?

**A.** The integral is a convolution, so a Laplace transform turns it into a product. For \(r>0\), let \(\tilde p(x,r)=\int_0^\infty e^{-rs}p(x,s)\,ds\). Then

\[
\tilde p(x,r)=L(r)\,\tilde p(x-a,r),\qquad L(r)=E\!\left[e^{-rS}\right].
\]

We need \(\tilde p\) for \(x>0\). Expanding the square in the exponent of \(p\),

\[
-\frac{(x-\nu s)^2}{2\sigma^2s}-rs
=\frac{\nu x}{\sigma^2}-\frac{x^2}{2\sigma^2s}-\frac{\kappa^2s}{2\sigma^2},
\qquad \kappa=\sqrt{\nu^2+2\sigma^2r}.
\]

Thus \(\tilde p=e^{\nu x/\sigma^2}I(x)\), with

\[
I(x)=\int_0^\infty\frac{ds}{\sqrt{2\pi\sigma^2s}}\,
\exp\!\left[-\frac{x^2}{2\sigma^2s}-\frac{\kappa^2s}{2\sigma^2}\right].
\]

Put \(s=w^2\), \(ds=2w\,dw\), and use \(x^2/w^2+\kappa^2w^2=(\kappa w-x/w)^2+2\kappa x\):

\[
I=\frac{2e^{-\kappa x/\sigma^2}}{\sqrt{2\pi}\,\sigma}\,J,\qquad
J=\int_0^\infty \exp\!\left[-\frac{(\kappa w-x/w)^2}{2\sigma^2}\right]dw .
\]

**Q.** That last integral is not an ordinary Gaussian.

**A.** It becomes one when added to a second form of itself. Replace \(w\) by \(x/(\kappa w)\). The bracket \(\kappa w-x/w\) changes sign, its square does not, and \(dw\) becomes \(x\,dw/(\kappa w^2)\) once the limits are put back in order. Adding the two forms,

\[
2J=\frac1\kappa\int_0^\infty\left(\kappa+\frac{x}{w^2}\right)
\exp\!\left[-\frac{(\kappa w-x/w)^2}{2\sigma^2}\right]dw .
\]

The factor in round brackets is the derivative of \(y=\kappa w-x/w\), which runs from \(-\infty\) to \(\infty\). Hence

\[
2J=\frac1\kappa\int_{-\infty}^{\infty}e^{-y^2/(2\sigma^2)}dy=\frac{\sqrt{2\pi}\,\sigma}{\kappa},
\qquad I(x)=\frac{e^{-\kappa x/\sigma^2}}{\kappa}.
\]

So \(\tilde p(x,r)=e^{(\nu-\kappa)x/\sigma^2}/\kappa\), and the ratio is

\[
L(r)=\frac{\tilde p(x,r)}{\tilde p(x-a,r)}=\exp\!\left[\frac{a(\nu-\kappa)}{\sigma^2}\right].
\]

The arbitrary point \(x\) has dropped out, as it must.

**Q.** This is a transform, not a lifetime distribution. Do you now look up an inverse?

**A.** The integral we have just done supplies it. Differentiate \(I(x)\) with respect to \(x\) and multiply by \(-\sigma^2\). Under the integral this brings down \(x/s\); on the right it cancels \(1/\kappa\):

\[
\int_0^\infty\frac{x}{\sigma\sqrt{2\pi s^3}}
\exp\!\left[-\frac{x^2}{2\sigma^2s}-\frac{\kappa^2s}{2\sigma^2}\right]ds
=e^{-\kappa x/\sigma^2}.
\]

Set \(x=a\) and multiply by \(e^{\nu a/\sigma^2}\). The right side becomes \(L(r)\). On the left, \(\kappa^2s/(2\sigma^2)=\nu^2s/(2\sigma^2)+rs\), so the exponent reassembles into \(-(a-\nu s)^2/(2\sigma^2s)-rs\). A Laplace transform determines the distribution uniquely, so \(S\) has the density

\[
f(s)=\frac{a}{\sigma\sqrt{2\pi s^3}}
\exp\!\left[-\frac{(a-\nu s)^2}{2\sigma^2s}\right],\qquad s>0 .
\]

With \(\mu=a/\nu\) and \(\lambda=a^2/\sigma^2\) this is the standard inverse Gaussian form,

\[
f(s)=\sqrt{\frac{\lambda}{2\pi s^3}}\exp\!\left[-\frac{\lambda(s-\mu)^2}{2\mu^2s}\right].
\]

**Q.** Where did you need the drift to be positive?

**A.** In the total probability. As \(r\to0\), \(\kappa\to|\nu|\). For \(\nu>0\), \(L(0)=1\) and every device eventually fails. For \(\nu<0\), the same density integrates to \(e^{2\nu a/\sigma^2}<1\): the remaining devices never reach the level. For \(\nu=0\), \(L=e^{-a\sqrt{2r}/\sigma}\) still tends to one, but its slope at \(r=0\) is infinite. Failure is then certain, while the mean of \(S\) is infinite.

**Q.** And the failed fraction, including the paths that came back?

**A.** For \(\nu>0\) it is

\[
F(s)=\Phi(z_1)+e^{2\nu a/\sigma^2}\Phi(z_2),\qquad
z_1=\frac{\nu s-a}{\sigma\sqrt s},\quad z_2=-\frac{\nu s+a}{\sigma\sqrt s},
\]

where \(\Phi\) is the standard normal distribution function and \(g\) its density. To prove it, note that \(z_2^2-z_1^2=4\nu a/\sigma^2\), so \(e^{2\nu a/\sigma^2}g(z_2)=g(z_1)\). Therefore

\[
\frac{dF}{ds}=g(z_1)\frac{d(z_1+z_2)}{ds}
=g(z_1)\frac{d}{ds}\!\left(-\frac{2a}{\sigma\sqrt s}\right)
=g(z_1)\frac{a}{\sigma s^{3/2}}=f(s).
\]

Both arguments tend to \(-\infty\) as \(s\to0\), so \(F(0)=0\). The first term is the probability of being above \(a\) now. The second is therefore the probability of having crossed and returned.

**Q.** What do \(\mu\) and \(\lambda\) tell me about the spread?

**A.** The logarithm of \(L\) generates the cumulants:

\[
\ln L=-k_1r+\frac{k_2r^2}{2}-\frac{k_3r^3}{6}+\dots
\]

Since \(d\kappa/dr=\sigma^2/\kappa\), its first three derivatives are \(-a/\kappa\), \(a\sigma^2/\kappa^3\) and \(-3a\sigma^4/\kappa^5\). At \(r=0\), where \(\kappa=\nu\),

\[
k_1=\frac a\nu=\mu,\qquad k_2=\frac{a\sigma^2}{\nu^3}=\frac{\mu^3}{\lambda},\qquad
k_3=\frac{3a\sigma^4}{\nu^5}.
\]

With \(\varphi=\lambda/\mu=a\nu/\sigma^2\), the standard deviation is \(\mu/\sqrt\varphi\) and the skewness \(k_3/k_2^{3/2}\) is \(3/\sqrt\varphi\). For the peak, set the derivative of \(\ln f\) to zero:

\[
-\frac{3}{2s}-\frac{\lambda}{2\mu^2}\left(1-\frac{\mu^2}{s^2}\right)=0
\quad\Longrightarrow\quad y^2+\frac{3}{\varphi}y-1=0,\quad y=\frac s\mu .
\]

The positive root gives

\[
s_{\rm mode}=\mu\left[\sqrt{1+\frac{9}{4\varphi^2}}-\frac{3}{2\varphi}\right].
\]

For large \(\varphi\) the peak approaches \(\mu\) and the relative width vanishes. For small \(\varphi\), expanding the root gives \(s_{\rm mode}\approx\mu\varphi/3=\lambda/3\): most failures then come far before the mean, which is carried by a long tail.

**Q.** So far \(\sigma\) is a free parameter. What is the noise in an oxide?

**A.** One model is discrete charge trapping. Let charges arrive as a Poisson process on the clock, each shifting the threshold by an independent, exponentially distributed amount of mean \(\eta\). The mean number by \(s\) is \(m=\nu s/\eta\). For a given number \(k\), the shift has mean \(k\eta\) and variance \(k\eta^2\). Averaging over \(k\), whose mean and variance are both \(m\),

\[
\operatorname{Var}D=m\eta^2+m\eta^2=2\eta\nu s .
\]

Matching this to \(\sigma^2s\) gives \(\sigma^2=2\eta\nu\), hence \(\varphi=a/(2\eta)\). For \(\eta\) I take the charge-sheet estimate \(\eta=qd/(\varepsilon A)\), with \(q\) the elementary charge, \(d\) the oxide thickness, \(\varepsilon\) its permittivity and \(A\) the gate area.

**Q.** Put numbers in.

**A.** Take a p-channel silicon transistor under constant negative gate bias at 398 K, with a 2 nm SiO2 gate oxide of relative permittivity 3.9 and a gate of 100 nm by 50 nm. The rough inputs are a mean shift of 2.5 mV at \(t_0=1000\) s, exponent \(n=0.2\), and failure at 50 mV. The charge-sheet step is \(\eta=1.856\) mV. Then

\[
\sigma=\sqrt{2(1.856)(2.5)}=3.046\ \text{mV},\qquad
\mu=\frac{50}{2.5}=20,\qquad \varphi=\frac{50}{2(1.856)}=13.47,
\]

where \(\sigma\) is per square root of a clock unit, and \(\lambda=\varphi\mu=269.4\). The standard deviation is \(20/\sqrt{13.47}=5.45\), the skewness 0.82 and the mode 17.9.

Ten years is \(s=12.58\), where the mean shift is 31.46 mV. Thus

\[
z_1=\frac{31.46-50}{3.046\sqrt{12.58}}=-1.72 .
\]

The fraction above the level is 4.3 %, and a further 1.2 % has crossed and returned, so 5.5 % has failed.

**Q.** What is the typical life in years? Does the inverse Gaussian carry over?

**A.** The probabilities do: \(P(T\le t)=F((t/t_0)^n)\). The shape does not, unless \(n=1\). For large \(s\) the exponential part of \(f\) falls as \(e^{-\lambda s/(2\mu^2)}\), hence as \(e^{-\text{const}\cdot t^n}\) in real time, whereas an inverse Gaussian in \(t\) would need \(e^{-\text{const}\cdot t}\).

The median, \(s=19.29\), maps to 85 years. The clock reading \(\mu=20\) maps to 101 years, but the mean life is 207 years, because \(t\propto s^5\) is convex and weights late failures heavily. These long times are extrapolations of the power law, not forecasts. A central life near a century coexists here with more than 5 % failures in ten years.

**Q.** I am not yet convinced by the first-passage formula. Can it be checked without the transform?

**A.** Yes, by a random walk with steps \(\pm h\), absorbed at \(a\), using the example's \(a\), \(\nu\) and \(\sigma\). Its step probabilities and time step are chosen to match the drift and variance. Absorption is possible only at every second step, so the summed absorbed probability is a staircase in time, which I compare with \(F\) at the middle of each tread. Up to about \(3\mu\) this gives a largest absolute difference of \(6.4\times10^{-4}\) for \(h=a/100\), and \(1.6\times10^{-4}\) for \(h=a/200\). Halving the step cuts the difference by about four.

**Q.** But your trapped charges only add up. Brownian paths go down as well. Is the 1.2 % that returned not fictitious?

**A.** In the charge model, yes. Its paths never fall, so its failed fraction is simply \(P(D(s)\ge a)\):

\[
F_{\rm step}(s)=\sum_{k=1}^{\infty}e^{-m}\frac{m^k}{k!}\,Q_k(a/\eta),\qquad
Q_k(y)=e^{-y}\sum_{j=0}^{k-1}\frac{y^j}{j!}.
\]

Here \(Q_k(y)\) is the probability that \(k\) exponential steps of unit mean add up to at least \(y\). The Brownian model also gives negative shifts: 21 % of devices at 1000 s, and 0.18 % at ten years.

The mean crossing can be found directly. Laid end to end, exponential steps mark a Poisson process along the voltage axis, with \(M=a/\eta\) marks expected below \(a\). The number of charges needed is one more than the number of marks, so its mean is \(1+M\) and its variance \(M\). The waits between charges are exponential with mean \(\eta/\nu\). Hence

\[
E[S]=\frac{\eta}{\nu}(1+M)=\frac{a+\eta}{\nu},\qquad
\operatorname{Var}S=\left(\frac{\eta}{\nu}\right)^2(1+2M).
\]

The Brownian values are \((\eta/\nu)M\) and \((\eta/\nu)^2\,2M\), so the relative differences vanish as \(M\to\infty\). Here \(M=26.9\), and the mean moves from 20 to 20.74.

**Q.** That is a small correction. Is the inverse Gaussian then good enough?

**A.** Not for early failures, and only roughly for the central life: since \(t\propto s^5\), the median is 111 years in the step model against 85 years in the Brownian one. At ten years the two models nearly agree, 5.51 % against 5.54 %, but their quantiles do not:

| Failed | Brownian | Charge steps |
|---|---:|---:|
| 1 % | 3.9 years | 2.6 years |
| 0.1 % | 1.5 years | 0.53 years |
| 0.01 % | 0.69 years | 0.11 years |

The limit \(s\to0\) shows why they must separate. A single charge can exceed \(a\), so \(F_{\rm step}\ge m e^{-m}e^{-M}\), which vanishes linearly in \(s\). The Brownian fraction vanishes like \(e^{-a^2/(2\sigma^2s)}\), apart from slower factors, and is eventually far smaller. At the tabulated quantiles a single giant step is too rare to matter. What matters there is the sum of several steps. Its \(j\)-th cumulant is \(m\,j!\,\eta^j\), always positive, whereas the cumulants of the normal law vanish beyond the second. With equal mean and variance, the summed steps therefore have the larger \(E[e^{\theta D}]\) for \(0<\theta<1/\eta\). For \(\theta\ge1/\eta\) it is infinite, because their tail falls only about exponentially while the normal tail falls as a Gaussian. They therefore put more weight far above the mean.

The agreement at ten years is no proof of general accuracy. The step model fails earlier in the tail but has the larger mean, so the two curves must cross, and one crossing lies at about 10.2 years. There the fictitious 1.2 % of returned paths happens to make up for the weight the normal law lacks above \(a\), 4.3 % against 5.5 %. Their largest gap is 0.081 in absolute probability. With \(a\) and \(\nu\) fixed, steps 16 times smaller, and \(\sigma^2=2\eta\nu\) reduced accordingly, it is 0.020. That factor of four is what a gap proportional to \(\sqrt{\eta/a}\) would give.

**Q.** How does all this stand beside a real transistor?

**A.** The inputs are meant as rough values for bias temperature instability in a small device. The oxide field of 5 MV/cm, a drop of 1.0 V, is below the rough 10 MV/cm at which SiO2 breaks down quickly. Real devices break several assumptions:

- **Step size.** Uneven conduction along the channel can enlarge the effect of a charge. Doubling \(\eta\) at fixed \(\nu\) raises the ten-year fraction in the step model from 5.5 % to 11.9 %.
- **Device spread.** A 10 % standard deviation of \(\nu\) between devices, with \(\sigma^2=2\eta\nu\) following each device's \(\nu\), raises the Brownian fraction to 6.5 %; with \(\sigma\) held fixed it is 6.2 %.
- **Time exponent.** With the shift at 1000 s fixed, \(n=0.17\) instead of 0.2 lowers the Brownian fraction to 0.10 %. This lies in the early tail, where the Brownian law is too optimistic; the step model gives 0.45 %. As a ratio, this is the largest change in the ten-year fraction among these three, and it comes from extrapolating short stress data.
- **Breakdown.** Suppose chips with 0.1 cm² of gate area have a 1 % breakdown risk in ten years, from independent, uniformly scattered weak spots. One device of this size then has a risk of \(5\times10^{-12}\), negligible beside its drift failure, though the chip keeps its 1 %.

Tunnelling current through the thin oxide is not modelled.

**Q.** Circuits also run cooler than 398 K, and the shift partly recovers when the bias is removed.

**A.** Both can be sized as a change of drift. At fixed \(\eta\), \(\sigma^2=2\eta\nu\) makes \(F\) depend on \(\nu\) and \(s\) through the product \(\nu s\) alone. Multiplying \(\nu\) by \(c\) therefore divides every clock quantile by \(c\), and multiplies every real-time quantile by \(c^{-1/n}=c^{-5}\).

If the drift has an activation energy of 0.08 eV, use at 358 K lengthens life by a factor of 3.7. If it grows as the cube of the field, a 5 % higher field multiplies life by \(1.05^{-15}=0.48\). If 30 % of the shift is always recovered, life grows by a factor of \(0.7^{-5}\approx 6\). The energy, power and recovered fraction are assumed rough values, and each factor holds the other settings fixed.

Treating recovery as a smaller drift is itself crude. Charges that leave and return make successive increments depend on the past, and the fresh start at \(S\), on which the derivation rests, is then lost. The inverse Gaussian remains the exact law for the Brownian model. For this device its failed fraction stays within about 0.08 of the charge-step model, but, judged by that model, it puts the time to 1 % failures about 1.5 times too late and the time to 0.1 % nearly three times too late. With steps twice as large these factors grow to about 2.5 and 12. Where charge steps of this kind dominate the noise, a specification on early failures therefore needs the discrete charges. The remaining digits are in the numerical output.

## Numbers as computed

```
oxide thickness 2.0 nm, permittivity 3.9
gate width 100 nm, length 50 nm
oxide field 5.0 MV/cm, drop 1.00 V
stress temperature 398 K
failure level a = 50.0 mV
clock reference 1000 s, time exponent 0.2
drift nu = 2.50 mV per clock unit
mean step per charge eta = 1.8559 mV
a/eta = 26.941 charges
noise sigma = 3.0462 mV per sqrt(clock unit)
mean mu = 20.000 clock units
shape lambda = 269.41 clock units
phi = lambda/mu = 13.470
standard deviation = 5.449 clock units
skewness = 0.8174
mode = 17.897, median = 19.288 clock units
time at clock mu = 101.4 years
median life = 84.6 years
mean life = 206.5 years
ten years = 12.584 clock units
mean shift at ten years = 31.46 mV
above level at ten years: 4.311 %
crossed and back by ten years: 1.194 %
failed by ten years, Brownian: 5.506 %
failed by clock mu, Brownian: 55.34 %
lattice walk error, 100 cells: 6.35e-04
lattice walk error, 200 cells: 1.61e-04
failed by ten years, charge steps: 5.542 %
mean crossing, charge steps: 20.742 clock units
largest gap of the two distributions: 0.0806
same gap with steps 16 times smaller: 0.0203
1 % failed: Brownian 3.884, steps 2.636 years
0.1 % failed: Brownian 1.483, steps 0.5272 years
0.01 % failed: Brownian 0.6896, steps 0.1121 years
negative shift at 1000 s, Brownian: 20.6 %
negative shift at ten years, Brownian: 0.180 %
ten-year failures, steps doubled: 11.86 %
ten-year failures, drift spread 10 %: 6.50 %
ten-year failures, exponent 0.17: 0.1024 %
activation energy of drift 0.08 eV
life factor at 358 K: 3.68
field power of drift 3
life factor, field 5 % higher: 0.481
life factor, 30 % of shift recovered: 5.95
assumed chip breakdown risk 1 % in ten years
assumed chip gate area 0.1 cm2
breakdown risk of one device in ten years: 5.03e-12
```
